# Which rare-earth levels in a cubic crystal field have fixed eigenvectors: verification in Python

```python
# Result under test (cubic crystal field in one multiplet J, z along a fourfold axis):
#   H = B4*O4 + B6*O6, O4 = O40+5*O44, O6 = O60-21*O64 (Stevens operators)
#     = W*[x*O4/F4 + (1-|x|)*O6/F6],  B4*F4 = W*x,  B6*F6 = W*(1-|x|).
# A level has x-independent eigenvectors iff its irrep G1..G8 of the octahedral
# double group occurs once in D^J; then E = W*[x*e4 + (1-|x|)*e6].
# tj = 2J, m = Jz eigenvalue, X = J(J+1), F4 and F6 positive scale conventions.
import numpy as np, sympy as sp
from fractions import Fraction as Fr
from math import gcd
from functools import reduce
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.constants import k as kB
mpow = np.linalg.matrix_power

# ---- cubic harmonics and lowering constants, symbolic
x, y, z, a = sp.symbols('x y z a')
r2 = x**2+y**2+z**2; u = x+sp.I*y
P40 = 35*z**4-30*z**2*r2+3*r2**2; P44 = x**4-6*x**2*y**2+y**4
P60 = 231*z**6-315*z**4*r2+105*z**2*r2**2-5*r2**3; P64 = (11*z**2-r2)*P44
def lower(f, n):
    for _ in range(n):
        f = sp.expand((x-sp.I*y)*sp.diff(f, z)-z*(sp.diff(f, x)-sp.I*sp.diff(f, y)))
    return f
def const(f, g):
    c = sp.simplify((f/g).subs({x: 1, y: 2, z: 5}))
    assert sp.expand(f-c*g) == 0
    return int(c)
c40 = const(lower(u**4, 4), P40); c60 = const(lower(u**6, 6), P60)
c64 = const(lower(u**6, 2), (11*z**2-r2)*u**4)
ratio = []
for p, q in ((P40, P44), (P60, P64)):
    f = p+a*q
    d = sp.expand(f-f.subs({x: y, y: z, z: x}, simultaneous=True))
    s = sp.solve(sp.Poly(d, x, y, z).coeffs(), a, dict=True)
    assert len(s) == 1
    ratio.append(int(s[0][a]))
assert ratio == [5, -21]

# ---- double group and characters built from its matrices
sig = [np.array(s, complex) for s in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
gens = [expm(-1j*np.pi/4*sig[2]), expm(-1j*np.pi/3*sum(sig)/np.sqrt(3))]
key = lambda U: tuple(np.round(np.r_[U.real.ravel(), U.imag.ravel()], 7)+0.0)
G = [np.eye(2, dtype=complex)]; seen = {key(G[0])}
for U in G:
    for g in gens:
        V = g@U
        if key(V) not in seen:
            seen.add(key(V)); G.append(V)
assert len(G) == 48
phi, axis, chi = [], [], []
for U in G:
    sn = np.array([-np.trace(s@U).imag/2 for s in sig]); s0 = np.linalg.norm(sn)
    phi.append(2*np.arctan2(s0, np.trace(U).real/2))
    axis.append(sn/s0 if s0 > 1e-9 else np.array([0, 0, 1.]))
    R = np.array([[np.trace(p@U@q@U.conj().T).real/2 for q in sig] for p in sig])
    g2 = np.linalg.det(abs(R)); g3 = np.trace(abs(R))-1; g4 = np.trace(R); g6 = np.trace(U).real
    chi.append([1, g2, g3, g4, g4*g2, g6, g6*g2, g6*g3])
chi = np.array(chi).T; phi = np.array(phi)
assert np.allclose(chi@chi.T/48, np.eye(8), atol=1e-10) and abs((chi[:, 0]**2).sum()-48) < 1e-9
chiJ = lambda tj: sum(np.cos(t/2*phi) for t in range(-tj, tj+1, 2))

o40 = lambda m, X: 35*m**4-(30*X-25)*m**2+3*X**2-6*X
o60 = lambda m, X: 231*m**6-(315*X-735)*m**4+(105*X**2-525*X+294)*m**2-5*X**3+40*X**2-60*X
def ad(A, B, n):
    for _ in range(n):
        B = A@B-B@A
    return B
close = lambda A, B: abs(A-B).max() < 1e-9*(1+abs(B).max())
customary = {9: (60, 2520), 16: (60, 13860)}
def build(tj):
    J = tj/2; X = J*(J+1); tm = np.arange(tj, -tj-1, -2); m = tm/2
    Jp = np.diag(np.sqrt(X-m[1:]*(m[1:]+1)), 1); Jm = Jp.T
    Jv = [(Jp+Jm)/2, (Jp-Jm)/2j, np.diag(m)]
    K = np.diag(11*m**2-X-38); P4 = mpow(Jp, 4); T64 = (K@P4+P4@K)/2
    O40 = np.diag(o40(m, X)); O60 = np.diag(o60(m, X))
    assert close(ad(Jm, P4, 4), c40*O40) and close(ad(Jm, mpow(Jp, 6), 6), c60*O60)
    assert close(ad(Jm, mpow(Jp, 6), 2), c64*T64)
    O4 = O40+5*(P4+P4.T)/2; O6 = O60-21*(T64+T64.T)/2
    D = [expm(-1j*p*sum(n[i]*Jv[i] for i in range(3))) for p, n in zip(phi, axis)]
    assert all(close(d@O@d.conj().T, O) for d in D for O in (O4, O6))
    assert not all(close(d@O40@d.conj().T, O40) for d in D)
    XF = Fr(tj*(tj+2), 4); gc = []
    for f in (o40, o60):
        v = [f(Fr(int(t), 2), XF) for t in tm]
        assert all(w.denominator == 1 for w in v)
        gc.append(reduce(gcd, [abs(int(w)) for w in v]))
    F = customary.get(tj, tuple(gc))
    if tj < 6:
        assert abs(O6).max() < 1e-6 and gc[1] == 0
    return dict(tm=tm, Jv=Jv, Jp=Jp, D=D, O4=O4, O6=O6, A=O4/F[0], B=O6/max(F[1], 1), F=F, gc=gc)
Hx = lambda S, t: t*S['A']+(1-abs(t))*S['B']
def levels(S, H):
    w, V = np.linalg.eigh(H); out = []; i = 0
    while i < len(w):
        j = i
        while j < len(w) and abs(w[j]-w[i]) < 1e-8*abs(w).max():
            j += 1
        P = V[:, i:j]@V[:, i:j].T
        c = np.array([np.trace(P@d).real for d in S['D']])
        lab = [n for n in range(8) if np.allclose(c, chi[n], atol=1e-7)]
        assert len(lab) == 1   # eigenspace is irreducible
        out.append((w[i], lab[0], P)); i = j
    return out
def rat(v):
    f = Fr(float(v)).limit_denominator(5000)
    assert abs(float(f)-v) < 1e-9
    return f
half = lambda t: str(Fr(int(t), 2))

# ---- number of invariants of rank k: characters against group-averaged operators
S = build(8); even = chi[1] > 0; counts = []
for mask in (np.ones(48, bool), even):
    for k in (2, 4, 6):
        rows = []
        for n in range(2*k+1):
            T = ad(S['Jp'].T, mpow(S['Jp'], k), n); T = T/np.linalg.norm(T)
            rows.append(sum(d@T@d.conj().T for d, ok in zip(S['D'], mask) if ok).ravel()/mask.sum())
        rank = int((np.linalg.svd(np.array(rows), compute_uv=False) > 1e-8).sum())
        assert abs(rank-chiJ(2*k)[mask].mean()) < 1e-9
        counts.append(rank)
assert counts == [0, 1, 1, 0, 1, 2]
print(f"ratios {ratio}; lowering constants c40={c40} c60={c60} c64={c64} (pure numbers)")
print(f"invariants k=2,4,6: O {counts[:3]}, T {counts[3:]}; below s(p)=sqrt(p), e4,e6,leak in W")

# ---- table for J = 2..8
store = {}
for tj in range(4, 17):
    S = build(tj); mult = np.rint(chi@chiJ(tj)/48).astype(int)
    lev = levels(S, Hx(S, 0.37))
    assert [sum(l[1] == n for l in lev) for n in range(8)] == list(mult)
    leak = []
    for E, n, P in lev:
        r = np.linalg.norm(S['A']@P-P@S['A']@P, 2)
        if mult[n] == 1:
            assert r < 1e-7
        else:
            assert r > 1e-3
            leak.append(r)
    dec = '+'.join((str(c) if c > 1 else '')+f"G{n+1}" for n, c in enumerate(mult) if c)
    print(f"J={half(tj)}: {dec}; F={S['F']} gcd={tuple(S['gc'])}; min leak "
          + (f"{min(leak):.3g}" if leak else "none"))
    S['fix'] = {}
    for n in np.where(mult == 1)[0]:
        P = chi[n, 0]/48*sum(c*d for c, d in zip(chi[n], S['D']))   # symmetry only, no H
        assert abs(P.imag).max() < 1e-9
        P = P.real
        for tr in ((1, 5) if tj % 2 else (0, 4)):
            idx = (S['tm']-tr) % 8 == 0
            if abs(np.diag(P)[idx].sum()-1) < 1e-9:
                break
        else:
            raise AssertionError
        col = np.argmax(np.diag(P)*idx); v = P[:, col]/np.sqrt(P[col, col])
        nz = np.where(abs(v) > 1e-8)[0]; v = v*np.sign(v[nz[0]])
        w = np.zeros(tj+1); w[nz] = [np.sign(v[i])*np.sqrt(float(rat(v[i]**2))) for i in nz]
        e4, e6 = rat(w@S['A']@w), rat(w@S['B']@w)
        for t in np.linspace(-1, 1, 21):
            E = t*float(e4)+(1-abs(t))*float(e6); H = Hx(S, t)
            assert np.linalg.norm(H@w-E*w) < 1e-8
            assert (abs(np.linalg.eigvalsh(H)-E) < 1e-8).sum() >= round(chi[n, 0])
        S['fix'][n] = (w, float(e4), float(e6))
        print(f" G{n+1} e4={e4} e6={e6}: "+''.join(
            f"{'+' if w[i] > 0 else '-'}s({rat(w[i]**2)})|{half(S['tm'][i])}>" for i in nz))
    store[tj] = S

# ---- map (B4,B6) -> (W,x) against root finding, all sign quadrants
def to_Wx(B4, B6, F):
    W = np.sign(B6)*(abs(B4*F[0])+abs(B6*F[1]))
    return W, B4*F[0]/W
rng = np.random.default_rng(1); S = store[15]
for _ in range(40):
    b4, b6 = rng.normal(), rng.normal()/200
    W, t = to_Wx(b4, b6, S['F']); q = b4*S['F'][0]/(b6*S['F'][1])
    assert abs(t-brentq(lambda s: s-q*(1-abs(s)), -1, 1, xtol=1e-14)) < 1e-10
    assert close(W*Hx(S, t), b4*S['O4']+b6*S['O6'])

# ---- J = 9/2, two G8: mixing angle
S = store[9]; i2 = np.where((S['tm']-5) % 8 == 0)[0]
A, B = S['A'][np.ix_(i2, i2)], S['B'][np.ix_(i2, i2)]
com = A[0, 1]*(B[1, 1]-B[0, 0])-B[0, 1]*(A[1, 1]-A[0, 0])
assert abs(com-(S['A']@S['B']-S['B']@S['A'])[i2[0], i2[1]]) < 1e-8 and abs(com) > 1
th = []
for t in (-0.5, 0.0, 0.5, 1.0):
    H = Hx(S, t); h = H[np.ix_(i2, i2)]; an = 0.5*np.arctan2(2*h[0, 1], h[0, 0]-h[1, 1])
    v = np.zeros(10); v[i2] = np.cos(an), np.sin(an)
    assert np.linalg.norm(H@v-np.linalg.eigvalsh(h)[1]*v) < 1e-9
    th.append(np.degrees(an))
f4 = lambda arr: ' '.join(f"{s:.4f}" for s in arr)
print(f"J=9/2 basis 5/2,-3/2: A11 A22 A12 = {f4([A[0,0],A[1,1],A[0,1]])} (W)")
print(f" B11 B22 B12 = {f4([B[0,0],B[1,1],B[0,1]])} (W); [A,B]12 = {com:.3f} (W^2)")
print(f" upper G8 angle at x=-0.5,0,0.5,1: {f4(th)} deg")

# ---- worked example, J = 15/2, round model parameters
S = store[15]; B4, B6 = -6.0e-26, 4.0e-28; L, Sp, J = 6, 1.5, 7.5
gJ = 1.5+(Sp*(Sp+1)-L*(L+1))/(2*J*(J+1))
W, xe = to_Wx(B4, B6, S['F'])
print(f"example J=15/2: B4={B4:.1e} J, B6={B6:.1e} J, L={L}, S={Sp}, gJ={gJ:.4f}")
print(f"B4F4={B4*S['F'][0]:.4e} J, B6F6={B6*S['F'][1]:.4e} J, W={W:.4e} J = {W/kB:.4f} K, x={xe:.5f}")
i4 = np.where((S['tm']-5) % 8 == 0)[0]
for nm in 'AB':
    M = S[nm][np.ix_(i4, i4)]
    print(f"{nm}, m=13/2,5/2,-3/2,-11/2: diag {f4(np.diag(M))}; off {f4(np.diag(M,1))} (W)")
lev = levels(S, (B4*S['O4']+B6*S['O6'])/W)
for E, n, P in lev:
    if n in S['fix']:
        assert abs(E-(xe*S['fix'][n][1]+(1-abs(xe))*S['fix'][n][2])) < 1e-8
print("E/W: "+', '.join(f"G{n+1} {E:.3f}" for E, n, P in lev))
print("E-E0 (1e-21 J): "+', '.join(f"{(E-lev[0][0])*W/1e-21:.4f}" for E, n, P in lev))
print("E-E0 (K): "+', '.join(f"{(E-lev[0][0])*W/kB:.2f}" for E, n, P in lev))
(w6, a6, b6), (w7, a7, b7) = S['fix'][5], S['fix'][6]
xc = -(b6-b7)/((a6-a7)+(b6-b7)); Ec = xc*a6+(1+xc)*b6
assert -1 < xc < 0 and (abs(np.linalg.eigvalsh(Hx(S, xc))-Ec) < 1e-8).sum() == 4
print(f"G6/G7 crossing at x={xc:.5f}, E/W={Ec:.3f}")
Jz = S['Jv'][2]; eps = 1e-4; jz = []
for w, e4, e6 in (S['fix'][5], S['fix'][6]):
    jz.append(w@Jz@w)
    for t in (xe, 0.6):
        ev = np.linalg.eigvalsh(Hx(S, t)+eps*sum(S['Jv'])/np.sqrt(3))
        two = np.sort(ev[np.argsort(abs(ev-(t*e4+(1-abs(t))*e6)))[:2]])
        assert abs((two[1]-two[0])/eps-2*abs(jz[-1])) < 1e-5
print(f"<Jz> G6={rat(jz[0])}, G7={rat(jz[1])}; |g| G6={2*gJ*abs(jz[0]):.4f}, G7={2*gJ*abs(jz[1]):.4f}")
sec = np.diag(((S['tm']-1) % 8 == 0)*1.0)
j8 = [[np.trace(P@sec@Jz) for E, n, P in levels(S, Hx(S, t)) if n == 7] for t in (xe, 0.6)]
assert abs(np.sort(j8[0])-np.sort(j8[1])).max() > 1e-2
print(f"G8 <Jz>, sector 1/2, rising E: x={xe:.3f}: {f4(j8[0])}; x=0.6: {f4(j8[1])}")
print("all tests passed")
```

Output:

```
ratios [5, -21]; lowering constants c40=48 c60=2880 c64=12 (pure numbers)
invariants k=2,4,6: O [0, 1, 1], T [0, 1, 2]; below s(p)=sqrt(p), e4,e6,leak in W
J=2: G3+G5; F=(12, 0) gcd=(12, 0); min leak none
 G3 e4=6 e6=0: +s(1)|0>
 G5 e4=-4 e6=0: +s(1/2)|2>-s(1/2)|-2>
J=5/2: G7+G8; F=(60, 0) gcd=(60, 0); min leak none
 G7 e4=-4 e6=0: +s(1/6)|5/2>-s(5/6)|-3/2>
 G8 e4=2 e6=0: +s(1)|1/2>
J=3: G2+G4+G5; F=(60, 180) gcd=(60, 180); min leak none
 G2 e4=-12 e6=-48: +s(1/2)|2>-s(1/2)|-2>
 G4 e4=6 e6=-20: +s(1)|0>
 G5 e4=-2 e6=36: +s(1/2)|2>+s(1/2)|-2>
J=7/2: G6+G7+G8; F=(60, 1260) gcd=(60, 1260); min leak none
 G6 e4=14 e6=-20: +s(7/12)|1/2>+s(5/12)|-7/2>
 G7 e4=-18 e6=-12: +s(3/4)|5/2>-s(1/4)|-3/2>
 G8 e4=2 e6=16: +s(5/12)|1/2>-s(7/12)|-7/2>
J=4: G1+G3+G4+G5; F=(60, 1260) gcd=(60, 1260); min leak none
 G1 e4=28 e6=-80: +s(5/24)|4>+s(7/12)|0>+s(5/24)|-4>
 G3 e4=4 e6=64: +s(7/24)|4>-s(5/12)|0>+s(7/24)|-4>
 G4 e4=14 e6=4: +s(1/2)|4>-s(1/2)|-4>
 G5 e4=-26 e6=-20: +s(1/2)|2>-s(1/2)|-2>
J=9/2: G6+2G8; F=(60, 2520) gcd=(84, 5040); min leak 12
 G6 e4=196/5 e6=-64: +s(3/8)|9/2>+s(7/12)|1/2>+s(1/24)|-7/2>
J=5: G3+2G4+G5; F=(420, 2520) gcd=(420, 2520); min leak 6.52
 G3 e4=-6 e6=-48: +s(1/2)|4>-s(1/2)|-4>
 G5 e4=4 e6=120: +s(1/2)|2>+s(1/2)|-2>
J=11/2: G6+G7+2G8; F=(120, 7560) gcd=(120, 7560); min leak 32.5
 G6 e4=-42 e6=8: +s(7/48)|9/2>-s(1/8)|1/2>+s(35/48)|-7/2>
 G7 e4=22 e6=88: +s(11/48)|5/2>+s(11/24)|-3/2>-s(5/16)|-11/2>
J=6: G1+G2+G3+G4+2G5; F=(60, 7560) gcd=(60, 7560); min leak 72.1
 G1 e4=-126 e6=16: +s(7/16)|4>-s(1/8)|0>+s(7/16)|-4>
 G2 e4=66 e6=176: +s(5/32)|6>-s(11/32)|2>-s(11/32)|-2>+s(5/32)|-6>
 G3 e4=114 e6=-48: +s(1/16)|4>+s(7/8)|0>+s(1/16)|-4>
 G4 e4=-96 e6=8: +s(1/2)|4>-s(1/2)|-4>
J=13/2: G6+2G7+2G8; F=(60, 2160) gcd=(60, 2160); min leak 79.4
 G6 e4=-162 e6=80: +s(11/16)|9/2>-s(1/8)|1/2>+s(3/16)|-7/2>
J=7: G2+G3+2G4+2G5; F=(12, 3780) gcd=(12, 3780); min leak 334
 G2 e4=-104 e6=-832: +s(11/48)|6>+s(13/48)|2>-s(13/48)|-2>-s(11/48)|-6>
 G3 e4=-704 e6=176: +s(1/2)|4>-s(1/2)|-4>
J=15/2: G6+G7+3G8; F=(60, 13860) gcd=(60, 13860); min leak 119
 G6 e4=294 e6=-40: +s(7/192)|9/2>+s(33/64)|1/2>+s(7/64)|-7/2>+s(65/192)|-15/2>
 G7 e4=-26 e6=-312: +s(77/192)|13/2>+s(65/192)|5/2>-s(13/64)|-3/2>-s(11/192)|-11/2>
J=8: G1+2G3+2G4+2G5; F=(60, 13860) gcd=(420, 13860); min leak 66.8
 G1 e4=392 e6=-64: +s(65/384)|8>+s(7/96)|4>+s(33/64)|0>+s(7/96)|-4>+s(65/384)|-8>
J=9/2 basis 5/2,-3/2: A11 A22 A12 = -23.8000 4.2000 22.9129 (W)
 B11 B22 B12 = 20.0000 12.0000 36.6606 (W); [A,B]12 = -1209.800 (W^2)
 upper G8 angle at x=-0.5,0,0.5,1: 18.6856 41.8866 49.7644 60.7127 deg
example J=15/2: B4=-6.0e-26 J, B6=4.0e-28 J, L=6, S=1.5, gJ=1.2000
B4F4=-3.6000e-24 J, B6F6=5.5440e-24 J, W=9.1440e-24 J = 0.6623 K, x=-0.39370
A, m=13/2,5/2,-3/2,-11/2: diag -91.0000 23.0000 129.0000 -221.0000; off 70.7460 162.6653 103.5616 (W)
B, m=13/2,5/2,-3/2,-11/2: diag -117.0000 45.0000 -25.0000 -39.0000; off -212.2381 162.6653 -144.9862 (W)
E/W: G7 -178.929, G6 -140.000, G8 -135.744, G8 133.033, G8 162.176
E-E0 (1e-21 J): 0.0000, 0.3560, 0.3949, 2.8526, 3.1191
E-E0 (K): 0.00, 25.78, 28.60, 206.61, 225.91
G6/G7 crossing at x=-0.45946, E/W=-156.703
<Jz> G6=-5/2, G7=17/6; |g| G6=6.0000, G7=6.8000
G8 <Jz>, sector 1/2, rising E: x=-0.394: -3.3047 4.2218 -4.4172; x=0.6: 0.9588 0.7582 -5.2171
all tests passed
```
